# Piezoelectric Acoustic-Phonon Scattering and the Inverse-Square-Root Mobility of Nondegenerate Electrons

## 1. What goes wrong without this coupling

Consider very pure GaAs at 40 K. If long acoustic waves are allowed to act on electrons only by shifting the band edge in proportion to the dilatation, the model parameters of Sections 8 and 9 give a mobility of $3.1\times10^6$ cm²/Vs. This is too high by a factor of 3.7 within the same model once a second effect of the same waves is included. GaAs has no inversion centre, so strain can polarize it, and the polarization wave carries a macroscopic electric potential. The combined acoustic mobility is then $8.4\times10^5$ cm²/Vs.

The temperature law is wrong as well. Band-edge shifts alone give $\mu\propto T^{-3/2}$, whereas the piezoelectric potential alone gives $\mu\propto T^{-1/2}$. The second law belongs to one scattering channel under stated conditions, and not to the total mobility of a crystal.

## 2. Model and conventions

Gaussian units are used, $e>0$, and an electron in a potential $\phi$ has energy $-e\phi$. The band is parabolic and isotropic, with mass $m$. The electrons are nondegenerate, collisions between them are neglected, and the phonons stay in equilibrium at temperature $T$. The crystal is cubic, with static dielectric constant $\varepsilon$, density $\rho$ and volume $V$. Screening by the electrons is left out until Section 9.

Let $\mathbf u$ be the displacement and $S_{kl}=\frac12(\partial_k u_l+\partial_l u_k)$ the strain. The piezoelectric tensor $e_{ikl}$, symmetric in $k,l$, enters through
$$D_i=\varepsilon E_i+4\pi e_{ikl}S_{kl},$$
with repeated indices summed. In a crystal with an inversion centre, such as silicon, this third-rank tensor vanishes and so does the effect.

For a wave along the unit vector $\hat q$, elasticity gives $\rho\omega^2\mathbf u=q^2\Gamma\mathbf u$. In a cubic crystal the matrix $\Gamma$ has the elements
$$\Gamma_{ii}=c_{11}\hat q_i^2+c_{44}(1-\hat q_i^2),\qquad \Gamma_{ij}=(c_{12}+c_{44})\hat q_i\hat q_j\quad(i\ne j).$$
Its eigenvectors are the three polarizations $\boldsymbol\xi_\lambda$ and its eigenvalues are $\rho v_\lambda^2$, where $v_\lambda=\omega_\lambda/q$.

## 3. The potential of a sound wave

Take $\mathbf u\propto e^{i\mathbf q\cdot\mathbf r}$. Then $E_i=-iq_i\phi$, and the symmetry of $e_{ikl}$ gives $e_{ikl}S_{kl}=i\,e_{ikl}q_ku_l$. There is no free charge, so $q_iD_i=0$:
$$-i\varepsilon q^2\phi+4\pi i\,e_{ikl}q_iq_ku_l=0.$$
Dividing by $i\varepsilon q^2$ gives
$$\phi=\frac{4\pi}{\varepsilon}\,\mathbf b\cdot\mathbf u,\qquad b_l=e_{ikl}\hat q_i\hat q_k .$$

The potential per unit displacement depends on the direction of $\mathbf q$ but not on its length. Strain supplies one factor $q$ and the divergence of the polarization a second; Poisson's equation removes both. A band-edge shift $\Xi\nabla\cdot\mathbf u=i\Xi\,\mathbf q\cdot\mathbf u$ keeps its factor $q$, so at long enough wavelengths the piezoelectric coupling is the stronger one for any wave with $\mathbf b\cdot\mathbf u\ne0$. The factor $i$ puts the two couplings 90° out of phase. For real $\boldsymbol\xi$ their squared magnitudes therefore add without a cross term.

## 4. Thermal phonons and the sum over modes

The quantized displacement in mode $(\mathbf q,\lambda)$ has amplitude $\sqrt{\hbar/(2\rho V\omega)}$. Absorption brings a factor $N$ and emission a factor $N+1$, where $N$ is the Planck occupation. For $\hbar\omega\ll kT$ both are close to $kT/\hbar\omega$. If the phonon energy is also neglected in energy conservation, the two processes lead to the same final states and add to
$$\frac{\hbar}{2\rho V\omega}(2N+1)\simeq\frac{kT}{\rho V\omega^2}=\frac{kT}{V q^2}\,\frac{1}{\rho v_\lambda^2}.$$
Multiply by $(4\pi e/\varepsilon)^2(\mathbf b\cdot\boldsymbol\xi_\lambda)^2$ and sum over the polarizations. Since $\Gamma^{-1}=\sum_\lambda\boldsymbol\xi_\lambda\boldsymbol\xi_\lambda^{T}/(\rho v_\lambda^2)$, the total squared matrix element is
$$|M|^2=\left(\frac{4\pi e}{\varepsilon}\right)^2\frac{kT}{Vq^2}\,A(\hat q),\qquad A(\hat q)=\mathbf b\cdot\Gamma^{-1}\mathbf b .$$
No division into longitudinal and transverse waves was needed. The average of $A$ over directions, $\bar A$, defines a dimensionless coupling constant:
$$K^2=\frac{4\pi}{\varepsilon}\bar A .$$

**Zincblende.** The nonzero elements are $e_{ikl}=e_{14}$ with $i,k,l$ all different, so
$$\mathbf b=2e_{14}(\hat q_y\hat q_z,\ \hat q_z\hat q_x,\ \hat q_x\hat q_y).$$
When the medium is elastically isotropic, with stiffness $c_L$ for longitudinal and $c_T$ for transverse waves, the average can be done by hand. Write $x,y,z$ for the components of $\hat q$ and use $\langle x^4\rangle=1/5$ and $\langle x^6\rangle=1/7$.

- Averaging $(x^2+y^2+z^2)^2=1$ gives $3/5+6\langle x^2y^2\rangle=1$, so $\langle x^2y^2\rangle=1/15$.
- Averaging $x^4(x^2+y^2+z^2)=x^4$ gives $\langle x^4y^2\rangle=\frac12(1/5-1/7)=1/35$.
- Averaging $x^2y^2(x^2+y^2+z^2)=x^2y^2$ gives $\langle x^2y^2z^2\rangle=1/15-2/35=1/105$.

The longitudinal part is $\mathbf b\cdot\hat q=6e_{14}xyz$, with mean square $36e_{14}^2/105=12e_{14}^2/35$. The whole vector has $\langle b^2\rangle=4e_{14}^2\cdot3/15=4e_{14}^2/5$. The transverse waves share the remainder, $16e_{14}^2/35$. Hence
$$\bar A=e_{14}^2\left(\frac{12}{35c_L}+\frac{16}{35c_T}\right).$$

## 5. Momentum relaxation

Scattering is now elastic, from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$ with $k'=k$. The density of final states for one spin is $Vmk/(2\pi^2\hbar^2)$. Let $g(\hat k)$ be the angular part of the deviation from equilibrium. The golden rule gives its decay as
$$(Cg)(\hat k)=R\left\langle\frac{A(\hat q)}{q^2}\,[g(\hat k)-g(\hat k')]\right\rangle_{\hat k'},$$
$$R=\frac{2\pi}{\hbar}\left(\frac{4\pi e}{\varepsilon}\right)^2kT\,\frac{mk}{2\pi^2\hbar^2}=\frac{16\pi e^2mkT\,k}{\varepsilon^2\hbar^3}.$$
Here $kT$ is the thermal energy and the separate $k$ is the wave number.

A field along $z$ drives the pattern $g=\hat k_z$. Projecting $Cg$ on this pattern defines its decay rate, $1/\tau=\langle\hat k_z\,C\hat k_z\rangle/\langle\hat k_z^2\rangle$, with $\langle\hat k_z^2\rangle=1/3$. The kernel is symmetric in $\hat k$ and $\hat k'$, so averaging the expression with its exchanged form gives
$$\frac1\tau=\frac{3R}{2}\left\langle\frac{A(\hat q)}{q^2}(\hat k_z-\hat k'_z)^2\right\rangle_{\hat k,\hat k'}=\frac{3R}{2k^2}\left\langle A(\hat q)\,\hat q_z^2\right\rangle_{\hat k,\hat k'},$$
because $\hat k'_z-\hat k_z=q\hat q_z/k$. The factor $q^2$ has cancelled.

What remains is an average over independent, uniformly distributed $\hat k$ and $\hat k'$. Rotating both together leaves their distribution unchanged, so the direction of $\mathbf k'-\mathbf k$ is itself uniform on the sphere. Cubic symmetry makes the $x$, $y$ and $z$ versions of the average equal, and they add up to $\bar A$. Thus $\langle A\hat q_z^2\rangle=\bar A/3$, and
$$\frac1\tau=\frac{R\bar A}{2k^2}=\frac{8\pi e^2mkT\bar A}{\varepsilon^2\hbar^3k}=\frac{2e^2K^2mkT}{\varepsilon\hbar^3k}.$$
With the electron speed $v=\hbar k/m$ this reads
$$\frac1\tau=2K^2\,\frac{e^2}{\varepsilon\hbar v}\,\frac{kT}{\hbar}.$$

Fast electrons are scattered less: the factor $1/q^2$ lowers the rate as $1/k^2$, while the density of final states raises it only as $k$. The total rate of leaving $\mathbf k$, without the transport weight, contains $\int\sin\theta\,d\theta/(1-\cos\theta)$ and diverges logarithmically at small angle $\theta$. These deflections carry almost no momentum, so the resistance stays finite.

## 6. What the projection leaves out

Since $A$ depends on direction, $C\hat k_z$ also contains higher harmonics. To see their effect, let $g_*$ solve $Cg_*=\hat k_z$ and consider
$$F[g]=2\langle\hat k_zg\rangle-\langle g\,Cg\rangle .$$
Put $g=g_*+h$. The terms linear in $h$ cancel because $C$ is symmetric, leaving $F=\langle\hat k_zg_*\rangle-\langle h\,Ch\rangle$. The last average is half the mean of $R(A/q^2)(h-h')^2$ and cannot be negative. The true response $\langle\hat k_zg_*\rangle$ is therefore the maximum of $F$, and the trial form $g\propto\hat k_z$ gives a lower bound to the mobility.

At every energy $C$ is the same angular operator multiplied by $R/k^2$. Higher harmonics therefore multiply the mobility by a constant independent of energy and temperature, and the power law survives. For the GaAs parameters of Section 8, maximizing $F$ over combinations of $z$, $z^3$, $z^5$ and $zx^2y^2$ (now components of $\hat k$) raises the mobility by 0.2%.

## 7. Thermal average and the mobility

In a weak field $F$ along $z$ the force is $-eF$. The steady deviation $f_1$ from the Boltzmann distribution $f_0$ satisfies
$$-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_z}=-\frac{f_1}{\tau}\quad\Rightarrow\quad f_1=-\frac{eF\tau v_z}{kT}f_0,$$
since $\partial f_0/\partial k_z=-\hbar v_zf_0/kT$. The drift velocity is $-eF\langle v_z^2\tau\rangle/kT$, so $\mu=e\langle v_z^2\tau\rangle/kT$. The angular mean of $v_z^2$ is $2E/3m$. With $x=E/kT$, density of states $\propto x^{1/2}$ and $\Gamma(s)$ here denoting the gamma function,
$$\mu=\frac em\bar\tau,\qquad \bar\tau=\frac{2}{3\Gamma(3/2)}\int_0^\infty\tau x^{3/2}e^{-x}dx=\frac{1}{\Gamma(5/2)}\int_0^\infty\tau x^{3/2}e^{-x}dx .$$

Here $\tau\propto k$, so $\tau=\tau_Tx^{1/2}$. At $E=kT$ the wave number is $k_T=\sqrt{2mkT}/\hbar$, and
$$\tau_T=\frac{\varepsilon\hbar^3k_T}{2e^2K^2mkT}=\frac{\varepsilon\hbar^2}{\sqrt2\,e^2K^2\sqrt{mkT}} .$$
The integral gives $\Gamma(3)/\Gamma(5/2)=2/(3\sqrt\pi/4)=8/(3\sqrt\pi)$. Therefore
$$\boxed{\mu=\frac{4\sqrt2}{3\sqrt\pi}\,\frac{\varepsilon\hbar^2}{eK^2m^{3/2}(kT)^{1/2}}}$$

Two powers of temperature compete. The number of phonons makes $1/\tau$ grow as $T$ at fixed electron energy, while the thermal electron speed grows as $T^{1/2}$ and weakens the scattering.

**The band-edge shift for comparison.** In an elastically isotropic medium its squared matrix element is $\Xi^2q^2\cdot kT/(Vq^2c_L)=\Xi^2kT/(Vc_L)$, independent of angle. For a cubic crystal this is an approximation, with $c_L$ taken as the averaged stiffness of Section 8. The argument of Sections 4 and 5 would put the directional average of $\hat q\cdot\Gamma^{-1}\hat q$ in place of $1/c_L$. For the GaAs parameters this corresponds to 138 GPa instead of 141 GPa. It lowers $\mu_d$ by 2% (to $3.0\times10^6$ cm²/Vs at 40 K) and the combined acoustic mobility by 1%. Hence
$$\frac1{\tau_d}=\frac{2\pi}{\hbar}\frac{\Xi^2kT}{c_L}\frac{mk}{2\pi^2\hbar^2}=\frac{\Xi^2mkT\,k}{\pi\hbar^3c_L}.$$
At a thermal wave number this grows as $T^{3/2}$, so $\mu_d\propto T^{-3/2}$ and the ratio $\mu/\mu_d$ is proportional to $T$. Piezoelectric scattering is the stronger of the two below some crossing temperature.

## 8. Worked example: pure GaAs at 40 K

The parameters are rough typical values: $m=0.067$ electron masses, $\varepsilon=12.9$, $|e_{14}|=0.16$ C/m², $\rho=5.3$ g/cm³, and $c_{11},c_{12},c_{44}=119,54,60$ GPa. There are $10^{13}$ cm⁻³ electrons and as many ionized donors.

**Coupling constant.** In Gaussian units $|e_{14}|=4.80\times10^4$ statC/cm², so $4\pi e_{14}^2/\varepsilon=2.24\times10^9$ dyn/cm². Averaging $A$ numerically over directions, with the full matrix $\Gamma$, gives $K^2=2.28\times10^{-3}$.

The isotropic formula needs averaged stiffnesses. Averaging $\hat q\cdot\Gamma\hat q$ over directions, and likewise half of the rest of the trace of $\Gamma$, gives $c_L=(3c_{11}+2c_{12}+4c_{44})/5=141$ GPa and $c_T=(c_{11}-c_{12}+3c_{44})/5=49$ GPa. They give
$$K^2=2.24\times10^9\left(\frac{12}{35\times1.41\times10^{12}}+\frac{16}{35\times4.9\times10^{11}}\right)=2.6\times10^{-3},$$
which is 16% too high. The direction [110] shows one of the reasons. There $\mathbf b$ points along $z$ and couples to the shear wave of stiffness $c_{44}=60$ GPa. The soft shear wave, with $(c_{11}-c_{12})/2=32.5$ GPa, is polarized along $[1\bar10]$ and has no piezoelectric potential, yet it lowers the averaged $c_T$.

**Relaxation time.** At 40 K, $kT=3.45$ meV and $kT/\hbar=5.24\times10^{12}$ s⁻¹. The wave number $k_T=0.0779$ nm⁻¹ corresponds to $v=1.35\times10^5$ m/s, for which $e^2/(\varepsilon\hbar v)=1.26$. Thus
$$\frac1{\tau_T}=2(2.28\times10^{-3})(1.26)(5.24\times10^{12}\ \mathrm{s^{-1}})=3.0\times10^{10}\ \mathrm{s^{-1}},$$
or $\tau_T=33$ ps. Multiplying by $8/(3\sqrt\pi)=1.50$ gives $\bar\tau=50$ ps.

**Mobility.** In SI units $e/m=2.63\times10^{12}$ C/kg, so $\mu=131$ m²/Vs $=1.31\times10^6$ cm²/Vs. The same formula gives $1.86\times10^6$ at 20 K, $9.5\times10^5$ at 77 K and $4.8\times10^5$ cm²/Vs at 300 K. Doubling the temperature from 20 to 40 K lowers the mobility by $\sqrt2$.

## 9. How far the assumptions hold

**Phonon energy.** At $q=2k_T$ the ratio $\hbar\omega/kT$ is 0.15 for longitudinal and 0.09 for transverse waves. To size the effect, the linearized Boltzmann equation was solved variationally with Planck occupations and phonon energies kept, using deviations $k_zk^j$ with $j=-1,\dots,3$ and averaged sound speeds of 5.2 and 3.0 km/s. The mobility changes by 0.04%, and the exponent between 20 and 80 K is $-0.5004$. At much lower temperature the ratio grows as $T^{-1/2}$ and equipartition eventually fails.

**Stiffening.** The field of the wave acts back on the lattice. The stress contains $-e_{ikl}E_i$, whose force density is $-q^2b_l\phi=-q^2(4\pi/\varepsilon)b_l\,\mathbf b\cdot\mathbf u$. This replaces $\Gamma$ by $\Gamma+(4\pi/\varepsilon)\mathbf b\mathbf b^T$. Writing $\kappa=(4\pi/\varepsilon)\mathbf b\cdot\Gamma^{-1}\mathbf b$, one has
$$\left(\Gamma+\frac{4\pi}{\varepsilon}\mathbf b\mathbf b^T\right)\Gamma^{-1}\mathbf b=(1+\kappa)\mathbf b,$$
so $\kappa$ becomes $\kappa/(1+\kappa)$ in each direction. For GaAs this lowers $K^2$ by 0.3%.

**Screening and degeneracy.** In the static, long-wave approximation, mobile electrons add a charge that changes Poisson's equation to $\varepsilon(q^2+q_s^2)\phi=4\pi q^2\,\mathbf b\cdot\mathbf u$, with $q_s^2=4\pi ne^2/(\varepsilon kT)$. The squared coupling gains the factor $[q^2/(q^2+q_s^2)]^2$. Here $1/q_s=496$ nm, and averaging the reduced rate over angle and energy raises the mobility by 0.1%. The controlling ratio $q_s^2/k_T^2$ scales as $n/T^2$, so a much denser or colder gas needs the full factor. Once the gas becomes degenerate, this expression for $q_s$ no longer holds. The density is $5\times10^{-4}$ of the effective density of states, so degeneracy is negligible.

**Collisions between electrons.** These conserve the total momentum but redistribute it over energy. If they were frequent enough to maintain a drifting Maxwell distribution, electrons of all energies would share one drift velocity. Momentum balance would then average the rate $1/\tau$ instead of the time $\tau$, with the same weight $x^{3/2}e^{-x}$. This gives $\bar\tau=\tau_T\,\Gamma(5/2)/\Gamma(2)=1.33\,\tau_T$ in place of $1.50\,\tau_T$, a mobility 12% lower with the same power law. Between the two limits the reduction is smaller, but it varies with temperature, so the exponent can also depart from $-1/2$. In the example the electron–electron rate, about $10^{10}$ s⁻¹, is not small beside $1/\tau_T$. An estimate with the linearized Coulomb collision operator lowers the piezoelectric mobility by about 3%, more than phonon energy, stiffening or screening change it. The mobilities quoted here leave this effect out.

**Band-edge shift.** With $\Xi=7$ eV, a rough value, the same Boltzmann solver gives $\mu_d=3.1\times10^6$ cm²/Vs at 40 K. The ratio $\mu/\mu_d=0.42$ is proportional to $T$ and reaches one near 95 K. This crossing scales as $e_{14}^2/\Xi^2$ and is therefore uncertain. Larger values of $\Xi$ are also in use for GaAs: 8.6 eV moves the crossing to 63 K and 11 eV to 38 K, while $|e_{14}|=0.14$ C/m² with 7 eV gives 72 K. Solving with both couplings gives $8.4\times10^5$ cm²/Vs. Adding inverse mobilities would give $9.2\times10^5$, which is 10% too high, because one rate falls and the other rises with electron energy. At fixed $x$ the combined rate is a sum of terms in $T^{1/2}$ and $T^{3/2}$, so the local exponent of the acoustic mobility lies between $-1/2$ and $-3/2$.

**Field strength.** An elastic-looking collision changes the energy by about $\pm\hbar vk$, with $v$ now the sound speed. Energy thus diffuses, and relaxes in a time of order $\bar\tau kT/(mv^2)$. Multiplying by the heating power $eFv_d$, with drift velocity $v_d=e\bar\tau F/m$, gives an energy gain of order $kT(v_d/v)^2$. Ohmic behaviour therefore requires $v_d\ll v$. With the piezoelectric mobility alone, the drift velocity would reach the transverse sound speed at only 0.23 V/cm.

## 10. The model beside real GaAs devices

The example describes an exceptionally pure bulk layer at cryogenic temperature. More carriers bring in the screening factor of Section 9, and more ionized impurities add scattering of their own. In the Born approximation, scattering from $10^{13}$ cm⁻³ screened donors gives $6.0\times10^6$ cm²/Vs at 40 K. This is only an estimate, because $e^2/(\varepsilon\hbar v)$ is not small for a thermal electron (Section 8), and because collisions between electrons, with as many electrons as donors, would lower this single-channel value by about a third. With the electron density, and hence the screening, held fixed, five times as many charged centres would give $1.2\times10^6$, comparable with the piezoelectric value. Adding inverse mobilities for these two channels then gives roughly $6\times10^5$ cm²/Vs.

Higher temperature brings in another channel. A rough limit from polar optical phonons follows from the absorption rate at electron energy $kT$, for a 36 meV phonon and high-frequency dielectric constant 10.9. It is $1.2\times10^8$ cm²/Vs at 40 K, $7.8\times10^5$ at 77 K and $1.1\times10^4$ at 300 K. Solving the Boltzmann equation with absorption and emission changes these figures by up to about 15%, to $1.3\times10^8$, $8.9\times10^5$ and $9.7\times10^3$. At 77 K it already rivals the piezoelectric channel. At room temperature the piezoelectric limit is more than 40 times higher than the optical one, so piezoelectric scattering hardly affects the low-field mobility there. In the example at 40 K, with $\Xi=7$ eV, piezoelectric scattering is the strongest of the channels considered; for $\Xi$ of about 11 eV or more the band-edge shift would be stronger. Band-edge shifts and ionized impurities are not negligible beside it, whereas optical phonons hardly matter at that temperature. The $T^{-1/2}$ law therefore describes one part of the scattering, and the measured total mobility need not follow it even in a pure, weakly driven sample.

Numerical values quoted here were computed with a short program.
